**Coating thickness for full electrostatic travel of a parallel-plate actuator**

If edge fields are neglected, a plate on a linear spring, driven by a slowly raised voltage, crosses its whole air gap \(g\) without electrostatic pull-in if and only if the coating on the fixed electrode has thickness \(t\ge 2kg\), where \(k\) is its relative permittivity. Edge fields of a real plate can leave an electrostatic jump close to contact even above this thickness. The program solves the layered electrostatic problem for the node potentials and asserts the air field, the force on the plate and the voltage offset from a charge sheet. It then searches for the highest voltage that still has an equilibrium, and asserts the threshold for four permittivities and seven thickness ratios. Further assertions cover the stiffness, the tilt stiffness, the overshoot after a sudden voltage and the final jump caused by van der Waals attraction. For a 100 nm gap and \(k=2.7\), the output gives a threshold of 540 nm and, for a 600 nm coating, a contact voltage of 14.94 V without surface attraction. With a rough Hamaker constant of \(10^{-19}\) J, surface attraction still causes a jump over roughly the last 21 nm, and unlimited coating thickness reduces this only to about 17 nm.

## Numerical check

```python
# RESULT UNDER TEST: in a uniform field, without edge effects, a plate on a
# linear spring, pulled by a slowly raised
# voltage across air (thickness g) and a coating (thickness t, permittivity k)
# on the fixed electrode, has no electrostatic jump before contact if and only
# if t >= 2 k g.
# Symbols: x displacement toward the coating, kappa spring stiffness per area,
# d = g + t/k equivalent gap at rest, D = d - x, V voltage, s = g - x air left.
# Atomic units inside (vacuum permittivity 1/(4 pi)); engineering units printed.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

pi = np.pi
bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
volt = sc.e / hartree              # one volt in atomic units
nm = 1e-9 / bohr                   # one nanometre in atomic units
mv_per_cm = 0.1 * volt / nm        # 1 MV/cm = 0.1 V/nm


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- layered electrostatics solved for the node potentials ----------
def air_field(V, s, t, k, sigma=0.0, n=20):
    """Potential gradient in the air; sheet charge sigma on the coating."""
    c = np.r_[np.full(n, k * n / t), np.full(n, n / s)]
    matrix = np.diag(c[:-1] + c[1:])
    matrix -= np.diag(c[1:-1], 1) + np.diag(c[1:-1], -1)
    rhs = np.zeros(2 * n - 1)
    rhs[n - 1] += 4 * pi * sigma
    rhs[-1] += c[-1] * V
    phi = np.linalg.solve(matrix, rhs)
    return (V - phi[-1]) * n / s


for k_test in (1.5, 2.7, 7.0):
    V, s, t, sigma = 1.3, 0.8, 2.1, 0.04
    D = s + t / k_test
    assert np.isclose(air_field(V, s, t, k_test), V / D, rtol=1e-9)
    offset = 4 * pi * sigma * t / k_test
    assert np.isclose(air_field(V, s, t, k_test, sigma),
                      (V - offset) / D, rtol=1e-9)
    # pull on the plate from the change of source-coupled energy with gap
    h = 1e-4
    energy = [V * air_field(V, s + q, t, k_test) / (8 * pi) for q in (-h, h)]
    pull = (energy[0] - energy[1]) / (2 * h)
    assert np.isclose(pull, V**2 / (8 * pi * D**2), rtol=1e-6)


# ---------- highest voltage that still has an equilibrium in the gap -------
def last_rest(g, t, k, kappa, points=20001):
    """Bisect on V^2; return the last rest position and its voltage."""
    x = np.linspace(0, g, points)
    D = g + t / k - x

    def held(V2):
        return kappa * x * D**2 >= V2 * (1 / (8 * pi))

    low, high = 0.0, 8 * pi * kappa * g * (g + t / k)**2
    for _ in range(80):
        middle = 0.5 * (low + high)
        if held(middle).any():
            low = middle
        else:
            high = middle
    return x[np.argmax(held(low))], np.sqrt(low)


for k_test in (1.5, 2.7, 3.9, 7.0):
    for ratio in (0.5, 1.0, 1.5, 1.9, 2.0, 2.1, 3.0):
        x_last, _ = last_rest(1.0, ratio * k_test, k_test, 1.0)
        assert abs(x_last - min(1.0, (1 + ratio) / 3)) < 1e-4
        assert (x_last > 1 - 1e-4) == (ratio >= 2)

# stiffness at equilibrium from second differences of the energy
for d_test, x_test in ((3.4, 0.5), (3.4, 1.0), (2.0, 0.9)):
    V2 = 8 * pi * x_test * (d_test - x_test)**2

    def u(x):
        return 0.5 * x**2 - V2 / (8 * pi * (d_test - x))

    h = 1e-3
    slope = (u(x_test + h) - u(x_test - h)) / (2 * h)
    bend = (u(x_test + h) - 2 * u(x_test) + u(x_test - h)) / h**2
    assert abs(slope) < 1e-5
    assert abs(bend - (d_test - 3 * x_test) / (d_test - x_test)) < 1e-4

# ---------- worked example: inputs ----------
g_nm, k, t_nm, thin_nm = 100.0, 2.7, 600.0, 300.0
side_nm, spring_SI, temperature = 1.0e4, 20.0, 300.0
hamaker_SI, sheet_cm2, work_eV = 1.0e-19, 1.0e11, 4.5
ionization_eV, breakdown_MVcm = 12.0, 5.0
g, t, thin, side = g_nm * nm, t_nm * nm, thin_nm * nm, side_nm * nm
kappa_SI = spring_SI / (side_nm * 1e-9)**2
kappa = kappa_SI * bohr**4 / hartree
d, d_thin = g + t / k, g + thin / k
t_min = 2 * k * g

# ---------- voltages ----------
V_contact = (t / k) * np.sqrt(8 * pi * kappa * g)
x_num, V_num = last_rest(g, t, k, kappa)
assert np.isclose(V_num, V_contact, rtol=1e-6) and np.isclose(x_num, g)
V_SI = t_nm * 1e-9 / k * np.sqrt(2 * kappa_SI * g_nm * 1e-9 / sc.epsilon_0)
assert np.isclose(V_contact / volt, V_SI, rtol=1e-6)
x_thin, V_thin = last_rest(g, thin, k, kappa)
assert np.isclose(x_thin, d_thin / 3, rtol=1e-3)
V_thin_contact = (thin / k) * np.sqrt(8 * pi * kappa * g)
_, V_threshold = last_rest(g, t_min, k, kappa)
_, V_bare = last_rest(g, 0.0, k, kappa)
assert np.isclose(V_threshold / V_bare, 3 * np.sqrt(3), rtol=1e-5)


def count_equilibria(V, d_rest):
    x = np.linspace(0, g, 20001)
    net = kappa * x - V**2 / (8 * pi * (d_rest - x)**2)
    return np.count_nonzero(np.diff(np.sign(net)))


for fraction in (0.2, 0.5, 0.9, 0.99):
    assert count_equilibria(fraction * V_contact, d) == 1
assert V_thin_contact < V_thin
assert count_equilibria(0.5 * (V_thin_contact + V_thin), d_thin) == 2

# ---------- sudden voltage without damping ----------
V_step = np.sqrt(4 * pi * kappa * g * d * (d - g))


def largest_swing(V):
    def motion(_, y):
        gap = d / g - y[0]
        return [y[1], -y[0] + V**2 / (8 * pi * kappa * g**3 * gap**2)]
    run = solve_ivp(motion, (0, 15), [0, 0], rtol=1e-9, atol=1e-11,
                    max_step=0.01)
    return run.y[0].max()


assert largest_swing(0.995 * V_step) < 1 < largest_swing(1.005 * V_step)
assert V_step < V_contact

# ---------- tilt at contact, springs at the corners ----------
D_contact = d - g
nodes, weights = np.polynomial.legendre.leggauss(40)
K_plate = kappa * side**2


def tilt_energy(angle):
    y = 0.5 * side * nodes
    area_sum = side * 0.5 * side * np.sum(weights / (D_contact + angle * y))
    return (0.5 * K_plate * (side / 2)**2 * angle**2
            - V_contact**2 * area_sum / (8 * pi))


a = 0.02 * D_contact / side
tilt_stiffness = (tilt_energy(a) - 2 * tilt_energy(0) + tilt_energy(-a)) / a**2
tilt_left = tilt_stiffness / (K_plate * side**2 / 4)
softening = 2 * g / D_contact      # relative loss of translational stiffness
assert abs(tilt_left - (1 - softening / 3)) < 1e-3

# ---------- surface attraction: pressure A / (6 pi s^3) ----------
A = hamaker_SI / hartree


def jump_gap(d_rest):
    """Air left at the highest voltage with an equilibrium, by grid search."""
    x = np.linspace(0, 0.98 * g, 200001)
    V2 = 8 * pi * (kappa * x - A / (6 * pi * (g - x)**3)) * (d_rest - x)**2
    best = np.argmax(V2)
    return g - x[best], np.sqrt(V2[best])


s_jump, V_jump = jump_gap(d)


def total_stiffness(s):
    x = g - s
    electric = kappa * x - A / (6 * pi * s**3)
    return kappa - 2 * electric / (d - x) - A / (2 * pi * s**4)


assert abs(brentq(total_stiffness, 5 * nm, 60 * nm) - s_jump) < 0.01 * nm
s_thick, _ = jump_gap(1e6 * g)
assert abs(s_thick - (A / (2 * pi * kappa))**0.25) < 0.01 * nm

# ---------- fields, air voltage, tunnelling ----------
E_contact = V_contact / D_contact
x = np.linspace(0, g, 20001)
V_path = np.sqrt(8 * pi * kappa * x) * (d - x)
air_drop = V_path / (d - x) * (g - x)
drop_max = np.sqrt(8 * pi * kappa * g / 3) * 2 * g / 3
assert np.isclose(air_drop.max(), drop_max, rtol=1e-6)
assert abs(x[np.argmax(air_drop)] - g / 3) < 1e-3 * g
work = work_eV * volt
F = V_jump / (d - g + s_jump)
assert F * s_jump < work
exponent = quad(lambda z: 2 * np.sqrt(2 * (work - F * z)), 0, s_jump)[0]
closed = 4 * np.sqrt(2) / (3 * F) * (work**1.5 - (work - F * s_jump)**1.5)
assert np.isclose(exponent, closed, rtol=1e-7)


# ---------- edge field: two thin strips by boundary elements ----------
def strip_capacitance(width, gap, n=400):
    """Capacitance per length over vacuum permittivity."""
    edge = -0.5 * width * np.cos(np.linspace(0, pi, n + 1))
    middle = 0.5 * (edge[1:] + edge[:-1])
    u = middle[:, None] - edge[None, :]
    same = 0.5 * u * np.log(u**2) - u
    other = 0.5 * u * np.log(u**2 + gap**2) - u + gap * np.arctan(u / gap)
    diff = same - other
    matrix = -(diff[:, :-1] - diff[:, 1:]) / (2 * pi)
    charge = np.linalg.solve(matrix, np.full(n, 0.5))
    return np.sum(charge * np.diff(edge))


excess = [strip_capacitance(30.0, q) - 30.0 / q for q in (0.9, 1.1)]
edge_slope = (excess[0] - excess[1]) / 0.2
# leading edge term 1/(pi gap); next order in gap/width is several percent
assert abs(edge_slope * pi - 1) < 0.15
edge_force = 2 * (g + t) / (pi * side)   # two pairs of edges, full spacing

# ---------- trapped charge and temperature ----------
sigma = sheet_cm2 * 1e4 * bohr**2
V_offset = 4 * pi * sigma * t / k
stiff_left = (d - 3 * g) / (d - g)
thermal_nm = 1e9 * np.sqrt(sc.k * temperature / (spring_SI * stiff_left))

# ---------- output ----------
# Contact and thin-coating values leave out surface attraction.
show("Air gap g", g_nm, "nm")
show("Coating permittivity k (rough, carbon-doped oxide)", k, "")
show("Plate side", side_nm / 1000, "um")
show("Spring constant of whole plate", spring_SI, "N/m")
show("Spring stiffness per area", kappa_SI, "N/m^3")
show("Threshold thickness 2kg", t_min / nm, "nm")
show("Threshold thickness for k = 3.9", 2 * 3.9 * g_nm, "nm")
show("Chosen coating thickness t", t_nm, "nm")
show("Equivalent thickness t/k", t / k / nm, "nm")
show("Equivalent gap d", d / nm, "nm")
show("Stability limit d/3", d / 3 / nm, "nm")
show("Last rest position found by search", x_num / nm, "nm")
show("Contact voltage", V_contact / volt, "V")
show("Contact voltage in atomic units", V_contact, "hartree/e")
show("Contact voltage at threshold thickness", V_threshold / volt, "V")
show("Pull-in voltage of uncoated gap", V_bare / volt, "V")
show("Ratio threshold contact / uncoated pull-in", V_threshold / V_bare, "")
show("Capacitance ratio contact / rest", d / (d - g), "")
show("Stiffness left at contact, fraction of spring", stiff_left, "", 3)
show("Thin coating thickness", thin_nm, "nm")
show("Thin coating: equivalent gap", d_thin / nm, "nm")
show("Thin coating: jump at displacement", x_thin / nm, "nm")
show("Thin coating: pull-in voltage", V_thin / volt, "V")
show("Thin coating: equilibrium voltage at contact",
     V_thin_contact / volt, "V")
show("Sudden undamped contact voltage, no surface attraction", V_step / volt, "V")
show("Ratio sudden / slow contact voltage", V_step / V_contact, "", 3)
show("Tilt stiffness left at contact, fraction", tilt_left, "", 3)
show("Hamaker constant (rough)", hamaker_SI, "J")
show("Air left at final jump, chosen coating", s_jump / nm, "nm", 3)
show("Voltage at final jump", V_jump / volt, "V")
show("Air left at final jump, unlimited thickness", s_thick / nm, "nm", 3)
show("Trapped sheet density (rough)", sheet_cm2, "e/cm^2")
show("Voltage offset from trapped charge", V_offset / volt, "V", 3)
show("Edge-field extra force at rest (equal plates in vacuum)", 100 * edge_force, "%", 2)
show("Boundary-element edge slope / leading term", edge_slope * pi, "", 3)
show("Air field at contact", E_contact / mv_per_cm, "MV/cm", 3)
show("Coating field at contact", E_contact / k / mv_per_cm, "MV/cm", 3)
show("Coating breakdown field (rough)", breakdown_MVcm, "MV/cm")
show("Largest air voltage under the plate, slow travel", drop_max / volt, "V", 3)
show("Ionization energy of air molecules (rough)", ionization_eV, "eV")
show("Electrode work function (rough)", work_eV, "eV")
show("Tunnelling exponent across air at final jump", exponent, "", 3)
show("Temperature", temperature, "K")
show("Thermal rms motion at contact stiffness", thermal_nm, "nm", 2)
print("ALL CHECKS PASSED")
```

Output:

```
Air gap g: 100 nm
Coating permittivity k (rough, carbon-doped oxide): 2.7
Plate side: 10 um
Spring constant of whole plate: 20 N/m
Spring stiffness per area: 2e+11 N/m^3
Threshold thickness 2kg: 540 nm
Threshold thickness for k = 3.9: 780 nm
Chosen coating thickness t: 600 nm
Equivalent thickness t/k: 222.2 nm
Equivalent gap d: 322.2 nm
Stability limit d/3: 107.4 nm
Last rest position found by search: 100 nm
Contact voltage: 14.94 V
Contact voltage in atomic units: 0.5489 hartree/e
Contact voltage at threshold thickness: 13.44 V
Pull-in voltage of uncoated gap: 2.587 V
Ratio threshold contact / uncoated pull-in: 5.196
Capacitance ratio contact / rest: 1.45
Stiffness left at contact, fraction of spring: 0.1
Thin coating thickness: 300 nm
Thin coating: equivalent gap: 211.1 nm
Thin coating: jump at displacement: 70.37 nm
Thin coating: pull-in voltage: 7.935 V
Thin coating: equilibrium voltage at contact: 7.468 V
Sudden undamped contact voltage, no surface attraction: 12.72 V
Ratio sudden / slow contact voltage: 0.851
Tilt stiffness left at contact, fraction: 0.7
Hamaker constant (rough): 1e-19 J
Air left at final jump, chosen coating: 21.4 nm
Voltage at final jump: 14.27 V
Air left at final jump, unlimited thickness: 16.8 nm
Trapped sheet density (rough): 1e+11 e/cm^2
Voltage offset from trapped charge: 4.02 V
Edge-field extra force at rest (equal plates in vacuum): 4.5 %
Boundary-element edge slope / leading term: 0.954
Air field at contact: 0.672 MV/cm
Coating field at contact: 0.249 MV/cm
Coating breakdown field (rough): 5 MV/cm
Largest air voltage under the plate, slow travel: 2.59 V
Ionization energy of air molecules (rough): 12 eV
Electrode work function (rough): 4.5 eV
Tunnelling exponent across air at final jump: 432
Temperature: 300 K
Thermal rms motion at contact stiffness: 0.046 nm
ALL CHECKS PASSED
```
